# Graphene at 300 K: Fermi energy, kT and zero-temperature conductance

In a model graphene sheet at 300 K, the Fermi energy equals $kT$ at a carrier density of $4.9\times10^{10}$ cm$^{-2}$. There the zero-temperature ballistic conductance is 29% below the 300 K value. At $1.2\times10^{11}$ cm$^{-2}$ the two agree. At $3.2\times10^{11}$ cm$^{-2}$, where the sheet is more degenerate, the zero-temperature value is 15% too high. Why does agreement get worse again as the density rises, and where does it become dependable?

## The model and the crossover density

Near the two Dirac points the bands are $E=\pm\hbar v k$, with two spins and two valleys. The velocity is the round value $v=10^6$ m/s. The density $n=n_e-n_h$ is the net density, electrons minus holes. I take $n\ge0$; hole doping follows by symmetry. Energies are in meV and densities in cm$^{-2}$, the natural units for a transistor.

At zero temperature the electrons fill a disc of radius $k_F$ in each valley. With one state per $(2\pi)^2$ of $k$-space per unit area,

$$n=4\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{\pi},\qquad E_F=\hbar v\sqrt{\pi n}.$$

Here $E_F$ denotes this function of density at any temperature. Setting $E_F=kT$ gives

$$n_T=\frac{1}{\pi}\left(\frac{kT}{\hbar v}\right)^2 .$$

With $kT=25.85$ meV and $\hbar v=658.2$ meV nm, the ratio is $0.03928$ nm$^{-1}$. Its square divided by $\pi$ is $4.91\times10^{-4}$ nm$^{-2}$, so

$$n_T=4.9\times10^{10}\ \text{cm}^{-2},$$

or $1.4\times10^{-6}$ per square bohr. Since $n_T\propto T^2/v^2$, a velocity 10% larger lowers it to $4.1\times10^{10}$ cm$^{-2}$.

## The chemical potential at fixed density

Define $u=E_F/kT$ and $\eta=\mu/kT$, where $\mu$ is the chemical potential measured from the Dirac point. From the definitions, $n=u^2n_T$.

Differentiating $k^2/\pi$ with $k=|E|/\hbar v$ gives the density of states $D(E)=2|E|/(\pi\hbar^2v^2)$. Substituting $E=kT\,x$, the thermal populations are

$$n_e=2n_TF(\eta),\quad n_h=2n_TF(-\eta),\quad F(\eta)=\int_0^\infty\frac{x\,dx}{1+e^{x-\eta}}.$$

Therefore $u^2=2[F(\eta)-F(-\eta)]$. To simplify this, differentiate $F$. The derivative of the Fermi function with respect to $\eta$ is minus its derivative with respect to $x$, so one integration by parts gives

$$F'(\eta)=\int_0^\infty\frac{dx}{1+e^{x-\eta}}=\ln(1+e^\eta).$$

It follows that

$$\frac{d}{d\eta}[F(\eta)+F(-\eta)]=\ln\frac{1+e^\eta}{1+e^{-\eta}}=\eta .$$

The integration constant is $2F(0)$. Expanding $1/(1+e^x)$ in powers of $e^{-x}$ gives $F(0)=1-\tfrac14+\tfrac19-\dots=\pi^2/12$. Hence

$$F(\eta)+F(-\eta)=\frac{\eta^2}{2}+\frac{\pi^2}{6},$$

and eliminating $F(\eta)$ yields

$$u^2=\eta^2+\frac{\pi^2}{3}-4F(-\eta).\tag{1}$$

For $\eta\ge0$ the last term is exponentially small at large $\eta$, because $1/(1+e^{x+\eta})<e^{-x-\eta}$ implies $F(-\eta)<e^{-\eta}$. Dropping it and expanding the square root,

$$\eta\simeq u\sqrt{1-\frac{\pi^2}{3u^2}}\simeq u-\frac{\pi^2}{6u}.\tag{2}$$

Thus $\mu$ lies below $E_F$. The density of states grows with energy, so thermal smearing at constant $\mu$ would add more carriers above $\mu$ than it removes below. Keeping $n$ fixed requires a lower $\mu$.

The distinction matters at the crossover. When $E_F=kT$, the chemical potential is only $0.36\,kT$. There are $1.08\times10^{11}$ electrons and $5.9\times10^{10}$ holes per cm$^2$, so even the minority population exceeds the net density. The condition $\mu=kT$ gives $u^2=2.935$, hence $n=1.44\times10^{11}$ cm$^{-2}$.

## Ballistic conductance

Consider linear response in a wide, uniform sheet of width $W$ with reflectionless contacts. Transverse wave numbers are spaced by $2\pi/W$, and propagating modes at energy $E$ have $|q|<|E|/\hbar v$. Their number per spin and valley is

$$\frac{2|E|/\hbar v}{2\pi/W}=\frac{W|E|}{\pi\hbar v}.$$

Each mode contributes $e^2/h$. At zero temperature,

$$\frac{G_0}{W}=\frac{4e^2}{h}\frac{E_F}{\pi\hbar v}=g_Tu,\qquad g_T=\frac{4e^2}{h}\frac{kT}{\pi\hbar v}.$$

For these parameters $g_T=1.937$ mS/µm.

At finite temperature, $|E|$ is averaged with the weight $-\partial f/\partial E$, where $f$ is the Fermi function. In the variable $x=E/kT$, this weight is normalized and symmetric about $\eta$. Write $|x|=x+2\max(-x,0)$. The average of $x$ is $\eta$. For the second part, integration by parts gives

$$\int_{-\infty}^0(-x)\frac{d(1-f)}{dx}dx=\int_{-\infty}^0(1-f)\,dx=\ln(1+e^{-\eta}).$$

The boundary terms vanish. Thus

$$\frac{G}{W}=g_T\left[\eta+2\ln(1+e^{-\eta})\right]=2g_T\ln\left(2\cosh\frac{\eta}{2}\right).\tag{3}$$

At fixed $\mu$, the relative thermal correction is about $2e^{-\eta}/\eta$: the mode count is linear in energy, so symmetric smearing changes it only through the tail reaching the other band. At fixed density, the shift (2) enters as well:

$$\frac{G}{G_0}\simeq\frac{\eta}{u}\simeq1-\frac{\pi^2}{6u^2}.\tag{4}$$

The leading correction is therefore algebraic, and it comes from the movement of $\mu$. At $\mu=4kT$, comparing at the same $\mu$, the zero-temperature formula is 0.9% low. At $E_F=4kT$, comparing at the same density, it is 10% high. Fixed density is the appropriate comparison when a thick gate insulator largely determines the charge. At fixed gate voltage, with $10^{12}$ cm$^{-2}$ induced at zero temperature, the zero-temperature formula is 8.1% high for 300 nm of SiO$_2$, close to the fixed-density 8.2%. For a gate equivalent to 1 nm of SiO$_2$ it is only 3.1% high. The errors and thresholds below therefore do not carry over to thin transistor gates.

## The opposite limit and the change of sign

Near neutrality, differentiating $u^2=2[F(\eta)-F(-\eta)]$ at $\eta=0$ gives $4\ln2$, so

$$\eta\simeq\frac{u^2}{4\ln2}.$$

Expanding $\ln\cosh(\eta/2)\simeq\eta^2/8$ in (3) gives

$$\frac{G}{W}\simeq g_T\left(2\ln2+\frac{\eta^2}{4}\right).$$

At $n=0$ this is $1.386\times1.937=2.69$ mS/µm, carried by thermal electrons and holes, whereas $G_0=0$ because no propagating mode is open. This count omits evanescent modes, which let a short sheet between heavily doped contacts conduct even at neutrality and zero temperature: about 0.49 mS/µm for a length of 100 nm. At $E_F=kT$, the 300 K conductance is 2.75 mS/µm against $G_0/W=1.94$ mS/µm.

Define the error of the zero-temperature formula relative to the finite-temperature result,

$$\epsilon=\frac{G_0}{G}-1.$$

It starts at $-100\%$ at neutrality and, by (4), is positive at large $u$. Being continuous, it must cross zero. The crossing is at $u=1.56$, or $1.2\times10^{11}$ cm$^{-2}$: there the missing thermal carriers and the neglected shift of $\mu$ compensate. Beyond it the error rises to a maximum of 15% at $u=2.56$, then decays. This explains the opening numbers. Agreement at one density is no evidence of reliability.

## Where the ballistic formula becomes reliable

Let $\delta$ be the permitted relative error, and define the threshold as the density above which $|\epsilon|$ stays below $\delta$. For tolerances well below the 15% maximum, the threshold lies at large $u$, where (4) gives $\epsilon\simeq\pi^2/(6u^2)$. Using $u^2=n/n_T$,

$$n\gtrsim\frac{\pi^2}{6\delta}\,n_T .\tag{5}$$

For $\delta=0.01$ the factor is 164.5, giving $8.1\times10^{12}$ cm$^{-2}$. Solving (1) and (3) numerically gives:

- 10% error: $7.9\times10^{11}$ cm$^{-2}$, $E_F=4.0\,kT$;
- 5% error: $1.7\times10^{12}$ cm$^{-2}$, $E_F=5.9\,kT$;
- 1% error: $8.2\times10^{12}$ cm$^{-2}$, $E_F=12.9\,kT$.

The small excess over (5) at 1% comes from the next algebraic term. Without exponentials, $\epsilon=(1-2c/u^2)^{-1/2}-1\simeq c/u^2+3c^2/(2u^4)$ with $c=\pi^2/6$. This raises the threshold by a fraction $3\delta/2=1.5\%$. At 10% tolerance the exponentials are no longer negligible; they increase $G$ and bring the threshold slightly below (5).

As a direct example, take $n=10^{12}$ cm$^{-2}$. Then $u=\sqrt{100/4.91}=4.51$ and $E_F=117$ meV. Equation (2) gives $\eta\simeq4.51-0.36=4.15$, so $\mu\simeq107$ meV, matching the numerical solution to that precision. The zero-temperature conductance is $1.937\times4.51=8.74$ mS/µm; the 300 K value is 8.08 mS/µm. The error is 8.2%, compared with $1.645/20.4=8.1\%$ from the leading law.

A Brillouin-zone sum for the nearest-neighbour honeycomb lattice tests the mode counting without assuming conical bands. At the 1% threshold, for transport along the armchair (bond) direction, the 300 K lattice conductance divided by the cone's zero-temperature value at the same density is 0.9904. With conical bands throughout, the ratio is 0.9901. Along the zigzag direction the ratio is 0.9911, so the departure from the cone depends on direction and reaches about a tenth of the 1% correction. It reflects the effect of band curvature on the mode count at given density. Dividing the 300 K lattice conductance by the lattice's own zero-temperature value instead gives a ratio within 0.0001 of the cone's in both directions.

## Diffusive conductance: a different criterion

Suppose instead that scattering is elastic and temperature-independent, with energy-resolved conductivity $\sigma(E)=A|E|^p$. In Boltzmann transport $\sigma(E)\propto D(E)\tau(E)$, so $p=2$ corresponds to a scattering time $\tau\propto|E|$. Then $\sigma_0\propto E_F^2\propto n$, the constant-mobility formula.

The thermal weight has variance

$$\int y^2\left(-\frac{df}{dy}\right)dy=4\int_0^\infty\frac{y\,dy}{1+e^y}=4F(0)=\frac{\pi^2}{3},$$

where $y=x-\eta$, and symmetry and integration by parts were used. For $p=2$ the average of $x^2$ is therefore $\eta^2+\pi^2/3$. With (1),

$$\frac{\sigma}{\sigma_0}=\frac{\eta^2+\pi^2/3}{u^2}=1+\frac{4F(-\eta)}{u^2}=\frac{n_e+n_h}{n}.\tag{6}$$

The last equality follows from $\eta^2+\pi^2/3=2[F(\eta)+F(-\eta)]$. Electrons and holes conduct with the same mobility, and the zero-temperature formula misses only the thermally created pairs. At $E_F=kT$ this is serious: the formula is 71% too low. But the pairs disappear exponentially, and the error falls below 10% at $2.9\times10^{11}$ and below 1% at $7.0\times10^{11}$ cm$^{-2}$. The latter is about twelve times lower than the ballistic 1% threshold.

For general $p>0$ and large $\eta$, expand $|x|^p$ about $\eta$. The linear term averages to zero, and the quadratic term gives

$$\langle|x|^p\rangle\simeq\eta^p+\frac{p(p-1)}2\eta^{p-2}\frac{\pi^2}{3}.$$

Equation (2) gives $\eta^p\simeq u^p[1-p\pi^2/(6u^2)]$. Combining the two corrections,

$$\frac{\sigma}{\sigma_0}\simeq1+\frac{\pi^2}{6u^2}\left[p(p-1)-p\right]=1+\frac{\pi^2}{6}\frac{p(p-2)}{u^2}.\tag{7}$$

For $p=1$ this reproduces the ballistic law; for $p=2$ smearing and the shift of $\mu$ cancel at this order. If $p=0$, the average of a constant has no thermal correction. Quadrature at $E_F=20kT$ tests (7) for $p=0.5,1,2,3$; for $p=3$ the coefficient of $1/u^2$ is 4.90, against 4.93 predicted.

## What the thresholds do not cover

These criteria concern thermal occupation alone. Charge puddles make the local density differ from its average, and phonons or temperature-dependent screening change $\sigma(E)$ itself. Raising $E_F/kT$ does not by itself justify neglecting them.

Interference between reflecting contacts needs a separate condition. A doping step does not reflect Dirac electrons at exactly normal incidence, so its fringes come from oblique modes. A mode with transverse wave number $q$ has round-trip phase $2L\sqrt{(E/\hbar v)^2-q^2}$ over length $L$. Its derivative with respect to $E$ is at least $2L/\hbar v$, so across an energy range $kT$ the phase changes by at least $2LkT/\hbar v$, whatever the density. Zero-temperature fringes therefore require $L\ll\hbar v/(2kT)\approx13$ nm at 300 K, however large $E_F$ may be. Averaging a fringe of phase $2LE/\hbar v$ over the thermal window multiplies it by $X/\sinh X$ with $X=2\pi LkT/\hbar v$. About 27% of the amplitude survives at 13 nm and 85% at 4 nm.

The numerical output gives the density table and the checks in full.

## Numbers as computed

```
Temperature = 300 K; band speed v = 1.00e+06 m/s
kT = 25.852 meV; hbar v = 658.21 meV nm
Density for E_F = kT: 4.910e+10 cm^-2
Same density in atomic units: 1.375e-06 bohr^-2
Same density if v is 10% larger: 4.058e+10 cm^-2
Density for mu = kT: 1.441e+11 cm^-2
Ratio of the two densities: 2.935
At E_F = kT: mu/kT = 0.3579
At E_F = kT: electrons 1.085e+11, holes 5.936e+10 cm^-2
Neutrality: electrons = holes = 8.077e+10 cm^-2
Neutrality: ballistic G/W = 2.686 mS/um
At E_F = kT: zero-T G/W = 1.937 mS/um
At E_F = kT: 300 K G/W = 2.747 mS/um
At E_F = kT: ballistic error = -29.49 %
At E_F = kT: sigma~n error = -70.74 %
Accidental zero of ballistic error: E_F/kT = 1.558, n = 1.192e+11 cm^-2
Largest ballistic overestimate: 15.42 % at E_F/kT = 2.557, n = 3.210e+11 cm^-2
Table: n (cm^-2), E_F (meV), mu (meV), G0/W, G/W (mS/um),
       ballistic error (%), sigma~n error (%)
  1e+11    36.89    18.43    2.765    2.927    -5.54   -46.3821
  3e+11    63.90    47.84    4.789    4.151    15.36    -9.0155
  1e+12   116.67   107.03    8.743    8.082     8.18    -0.3106
  3e+12   202.07   196.56   15.143   14.732     2.79    -0.0033
  1e+13   368.93   365.94   27.647   27.423     0.82    -0.0000
Thresholds: tolerance, E_F/kT and n (cm^-2)
  10 % ballistic: 4.006, 7.880e+11; simple estimate 8.077e+11
  10 % sigma~n:   2.412, 2.858e+11
  5 % ballistic: 5.858, 1.685e+12; simple estimate 1.615e+12
  5 % sigma~n:   2.809, 3.874e+11
  1 % ballistic: 12.921, 8.198e+12; simple estimate 8.077e+12
  1 % sigma~n:   3.765, 6.961e+11
Ballistic error at fixed mu = 4 kT: -0.899 %
Ballistic error at fixed n, E_F = 4 kT: 10.024 %
Power law at E_F = 20 kT: p, (ratio-1)(E_F/kT)^2, predicted
  0.5   -1.2435   -1.2337
  1.0   -1.6483   -1.6449
  2.0    0.0000    0.0000
  3.0    4.9043    4.9348
Lattice test: mu/kT, n/n_cone, G/G0 lattice, G/G0 cone
    1.00000   1.00019   0.94664   0.94937
    4.00000   1.00037   0.92050   0.92075
   12.79325   1.00211   0.99038   0.99010
```
